# Why cation mass cancels in classical free-energy differences between polymorphs

Anyone who has the phonons of two hafnia polymorphs and wants the same comparison for a lighter cation must decide what to recalculate. One cheap option keeps the force constants and changes only the mass. For the classical vibrational free-energy difference this option gives nothing new: the answer equals the one already in hand. Effort should go into the changes that substitution makes to static energies and force constants, and, at room temperature and below, into quantum statistics.

## What is compared

Take two polymorphs of MO\(_2\), tetragonal (T) and polar (P). Each sits at a minimum of its potential energy, with every vibration stable. All cations of mass \(m\) are replaced by cations of mass \(m'<m\), while structures, static energies and force constants stay fixed. Energies are per formula unit (f.u.), \(\Delta\) means P minus T, and \(F\) is the vibrational part alone.

At wavevector \(q\) the force-constant matrix \(\Phi(q)\) holds second derivatives of the potential energy and contains no mass. With \(M\) the diagonal matrix of atomic masses, each repeated for three directions, the squared frequencies \(\omega^2\) are the eigenvalues of

\[
D=M^{-1/2}\,\Phi\,M^{-1/2}.
\]

Long-range electrostatic forces also belong to \(\Phi\). They depend on charges and dielectric response, which are held fixed here, and they do not alter the argument.

## Why the mass cancels

In a mass-weighted coordinate \(Q\) with momentum \(p\), one mode has energy \(p^2/2+\omega^2Q^2/2\). Its classical partition function is a product of two Gaussian integrals:

\[
z=\frac{1}{2\pi\hbar}\sqrt{2\pi kT}\,\sqrt{\frac{2\pi kT}{\omega^2}}=\frac{kT}{\hbar\omega}.
\]

Since \(F=-kT\ln z\) for each mode,

\[
F_{\rm cl}=kT\sum_k\ln\frac{\hbar\omega_k}{kT}.
\]

The sum of logarithms is the logarithm of a product, and the product of the \(\omega_k^2\) is \(\det D\). The determinant of a matrix product is the product of determinants, and each atomic mass occurs three times in \(\det M\), so

\[
\sum_k\ln\omega_k=\tfrac12\ln\det D=\tfrac12\ln\det\Phi-\tfrac32\sum_i\ln m_i .
\]

The last term counts atoms. It does not know where they sit or how they are bound. Two polymorphs of one composition have the same count per formula unit, and also the same number of modes, so that the factors \(\hbar/kT\) cancel too. With \(Z\) formula units per cell and \(\langle\cdot\rangle\) the average over \(q\),

\[
\Delta F_{\rm cl}=\frac{kT}{2}\,\Delta\!\left[\frac{\langle\ln\det\Phi(q)\rangle}{Z}\right].
\]

No mass is left. Each polymorph by itself does respond. With one cation per formula unit,

\[
F'_{\rm cl}-F_{\rm cl}=\tfrac32kT\ln\frac{m}{m'} ,
\]

which is positive for a lighter cation: higher frequencies mean more widely spaced levels and less entropy. The rise is the same in both polymorphs.

The bracket above is independent of temperature, so \(\Delta F_{\rm cl}\) is proportional to \(T\). The classical entropy difference \(-\Delta F_{\rm cl}/T\) is therefore mass-free. So is the temperature at which \(\Delta F_{\rm cl}\) balances a fixed static energy difference, if such a temperature exists.

## Single modes do not cancel

The spectra of the two polymorphs need not shift alike. The squared frequencies are stationary values of the quotient \(u^\dagger\Phi u/u^\dagger Mu\) over displacement patterns \(u\). Lightening the cations lowers the denominator, but by no more than the factor \(m'/m\). For every \(u\) the new quotient thus lies between the old one and \(m/m'\) times the old one. The min–max principle carries these inequalities over to the eigenvalues, taken in ascending order:

\[
1\le\frac{\omega'_k}{\omega_k}\le\sqrt{\frac{m}{m'}} .
\]

A mode in which only oxygen moves keeps its frequency, and one in which only cations move rises by the full factor \(\sqrt{m/m'}\). If such modes change places in the ascending order, the ratio \(\omega'_k/\omega_k\) compares two different modes, but it still obeys the bounds. How the modes divide this range depends on structure. Their product does not: the nine frequency ratios per formula unit multiply to \((m/m')^{3/2}\), so their geometric mean is \((m/m')^{1/6}\) in both polymorphs. The classical free energy therefore shifts equally in both. Zero-point energy depends on the arithmetic mean frequency, whose change composition does not fix.

## A model in the regime of hafnia

The example is a network of springs with rough typical values. The cubic cell edge is \(a=0.51\) nm, and the undisplaced cation–oxygen bond is \(\sqrt3a/4=0.2208\) nm. In the T crystal, oxygen columns along \(z\) are shifted alternately up and down by 0.025 nm. In the P crystal, every second oxygen layer is shifted along \(z\) by 0.050 nm. The cells used here hold two and four formula units. The P cell is twice the smallest possible one. This choice changes how densely a given mesh samples \(q\), and it produces a false mass effect when zone-centre modes are treated separately.

A spring between neighbours at distance \(r\) along the unit vector \(n\) has the matrix

\[
K=k_0\left(\frac{r_0}{r}\right)^{6}\left[nn^{T}+0.1\,(1-nn^{T})\right],
\]

with \(k_0=100\) N/m for cation–oxygen and 10 N/m for nearest oxygen–oxygen pairs, and \(r_0\) the undisplaced distance. The transverse part adds stiffness against sideways motion. The cation mass goes from 178.49 u (Hf) to 91.224 u (Zr), with oxygen at 15.999 u.

At 300 K, \(kT=25.852\) meV. Each polymorph should rise by

\[
\tfrac32(25.852\ \text{meV})\ln\frac{178.49}{91.224}=26.03\ \text{meV/f.u.}
\]

The free energies summed from the frequencies on a \(6^3\) mesh that avoids \(q=0\) are, in meV/f.u.:

| Cation mass | T | P | P − T |
|---|---|---|---|
| Hf | 74.667 | 77.044 | 2.376 |
| Zr | 100.696 | 103.072 | 2.376 |

The determinants of \(\Phi\), in which no mass appears, also give 2.376 meV/f.u. Replacing half of the cations in each crystal leaves this value unchanged, as it must, because the count of masses is again equal.

The cancellation holds at any mesh, but the value of \(\Delta F_{\rm cl}\) does not: a \(4^3\) mesh gives 2.22 meV/f.u. Meshes of \(8^3\), \(12^3\) and \(16^3\) points give 2.411, 2.428 and 2.432, tending to about 2.435 meV/f.u. The \(6^3\) difference is thus about 0.06 meV/f.u. too low, mainly because the tabulated values for T are about 0.07 too high. Agreement between two masses is therefore no evidence of a converged mesh.

The frequency ratios, taken in ascending order at each \(q\), run from 1.000 to 1.387 in T and from 1.001 to 1.377 in P, within the upper bound of 1.399. These extremes belong to the \(6^3\) mesh; other meshes reach about 1.395 in T and 1.382 in P. Their geometric mean is 1.1184 in both. The arithmetic mean frequency rises by factors of 1.05886 (1.05885 on denser meshes) and 1.05900. Even equal factors would not make the zero-point energy difference mass-free, because a common factor would rescale that difference.

## A false mass effect from the zone centre

At \(q=0\) three modes are uniform translations with zero frequency. They are usually dropped from the sum, and the mass factors then no longer cancel between cells of different size.

To find the remainder, add a small \(\lambda M\) to \(\Phi\):

\[
\det(\Phi+\lambda M)=\det M\,\det(D+\lambda).
\]

Let a prime on det denote the product of the nonzero eigenvalues. For small \(\lambda\) the right side tends to \(\det M\,\lambda^3\det{}'D\). On the left, the three null vectors of \(\Phi\) are uniform displacements, normalised to \(1/\sqrt N\) on each of the \(N\) atoms. In a basis of these vectors and their complement, the null block is \(\lambda\bar m\) times the unit matrix, where \(\bar m\) is the mean atomic mass. Coupling to the complement corrects this block only at order \(\lambda^2\), because both off-diagonal blocks are proportional to \(\lambda\). The left side therefore tends to \(\lambda^3\bar m^3\det{}'\Phi\), and

\[
\det{}'D=\det{}'\Phi\;\frac{\bar m^{3}}{\prod_i m_i^{3}} .
\]

The new factor \(\bar m^3\) occurs once per cell, not once per formula unit. It adds \((3kT/2Z)\ln\bar m\) to the free energy per formula unit. If zone-centre modes alone are used, changing the mass appears to shift the difference by

\[
\delta\Delta F=\frac{3kT}{2}\left(\frac1{Z_P}-\frac1{Z_T}\right)\ln\frac{\bar m'}{\bar m}.
\]

In the example \(\bar m\) falls from 70.163 to 41.074 u, so

\[
\delta\Delta F=38.778\left(\tfrac14-\tfrac12\right)\ln\frac{41.074}{70.163}=5.19\ \text{meV/f.u.},
\]

which is what the zone-centre frequencies give. This is about twice the \(\Delta F_{\rm cl}\) found on the mesh, and it is an artefact of the unequal cells. With the smallest cell of P, which holds two formula units like that of T, the formula gives zero.

The missing piece is the free motion of the centre of mass. A free particle of mass \(M_{\rm cell}\) has a partition function proportional to \(M_{\rm cell}^{3/2}\), which contributes \(-(3kT/2Z)\ln M_{\rm cell}\) per formula unit. Since \(M_{\rm cell}=N\bar m\), this removes the mass dependence of the extra term, and the computed false shift then vanishes.

On a mesh of \(N_q\) points that includes \(q=0\), the extra term carries a weight \(1/N_q\). With equal meshes of \(4^3\) points the false shift would be \(5.19/64=0.08\) meV/f.u. It cancels if \(N_qZ\) is the same for both polymorphs, that is, if the equivalent supercells hold equal numbers of formula units.

## Quantum statistics brings the mass back

A quantum oscillator has \(F=kT\ln[2\sinh(x/2)]\) with \(x=\hbar\omega/kT\). Subtracting the classical \(kT\ln x\) and expanding for small \(x\) gives

\[
F-F_{\rm cl}=kT\sum_k\ln\frac{\sinh(x_k/2)}{x_k/2}
=kT\sum_k\left(\frac{x_k^2}{24}-\frac{x_k^4}{2880}+\dots\right).
\]

The leading term contains \(\sum_k\omega_k^2=\operatorname{Tr}D=\sum_i\operatorname{Tr}\Phi_{ii}/m_i\). This is a sum over atoms in which each local stiffness is divided by a mass, so it does not separate into a count and a structural part. Let \(\tau\) be the trace of the cation's own \(3\times3\) block of \(\Phi\). The mass shift of the difference is then, at leading order,

\[
\delta\Delta F\simeq\frac{\hbar^2}{24kT}\left(\frac1{m'}-\frac1m\right)\Delta\tau .
\]

In the model \(\tau\) can be found by hand. The bracket in \(K\) has trace \(1+2(0.1)=1.2\), so each cation–oxygen bond contributes \(120\,(r_0/r)^6\) N/m. Eight undisplaced bonds would give 960 N/m. Displacing oxygen makes some bonds shorter and others longer, and with this steep law the short ones gain more than the long ones lose. The result is 1020.3 N/m in T and 1073.2 N/m in P, where the displacements are larger though fewer. Hence \(\Delta\tau=52.9\) N/m, and the formula gives 0.119 meV/f.u. at 300 K.

The full quantum expression gives these shifts of \(\Delta F\) on going from Hf to Zr, in meV/f.u.:

| Temperature | Full | Leading term |
|---|---|---|
| 800 K | 0.043 | 0.045 |
| 300 K | 0.098 | 0.119 |
| 100 K | 0.168 | 0.357 |
| Zero-point limit | 0.21 | – |

The leading term serves well at 800 K and fails at 100 K. The series converges for \(x<2\pi\), whereas the highest Hf mode of P, at 659 cm\(^{-1}\) or 81.7 meV, has \(x=9.5\) at 100 K. At 300 K it has \(x=3.2\), which is inside the range but not small. As \(T\to0\) the free energy becomes \(\sum_k\hbar\omega_k/2\), and the shift tends to that of the zero-point energy difference.

A small mass shift does not make classical statistics adequate for \(\Delta F\) itself. On the \(6^3\) mesh at 300 K, the quantum difference is 3.80 meV/f.u. for Hf and 3.89 for Zr, against 2.38 classically. Denser meshes raise all three values by about 0.06 and leave the differences between them unchanged. For Hf the correction is thus 1.42 meV/f.u., while the cation's share of the leading term is about 0.12. The light oxygen atoms carry most of the leading term through their factor \(1/m_{\rm O}\), and their mass has not changed.

## Anharmonic motion does not spoil the classical result

The determinant is the harmonic form of a more general fact. For any potential \(V\) that depends on positions alone, the classical partition function factors, up to a constant for identical atoms, as

\[
\mathcal Z=\prod_i\left(\frac{m_ikT}{2\pi\hbar^2}\right)^{3/2}\int e^{-V/kT}\,d^{3N}r .
\]

The masses stand in front of the integral, and the structure is inside it. If the integral is restricted to the region of one polymorph, the prefactor is still common to both. Classical thermal expansion and strong anharmonicity thus change \(\Delta F\) without making it depend on mass.

Two one-dimensional wells show how the quantum result approaches this limit. In units \(\hbar=kT=1\), take \(V=x^2/2+x^4/4\) and the double well \(V=2(x^2-1)^2\). The configuration integrals give a free-energy difference, double minus single, of 0.315997. Quantum energy levels give 0.318086 for mass 200 and 0.317043 for mass 400. The excess over the classical value halves from 0.00209 to 0.00105 as the mass doubles, as a leading correction proportional to \(1/m\) should.

## Where the real material departs from the model

Hafnia-based films in memory capacitors are used near room temperature and annealed at several hundred kelvin or more. The cell edge and the frequency range of the model are of the right order for these oxides. The springs are not realistic: they ignore long-range Coulomb forces and are not invariant under rotation. Nor is P the real polar orthorhombic phase (Pca2\(_1\)), whose cations have seven oxygen neighbours and whose smallest cell holds four formula units against two for the tetragonal phase. For that real pair, primitive cells do not remove the zone-centre artefact. The value of 2.4 meV/f.u. is therefore a property of the model and no prediction for hafnia.

Real substitution breaks the assumption of fixed force constants. Hafnium and zirconium are chemically close and of nearly equal ionic size, but their bonds are not identical. If all force constants of one polymorph are scaled by \(s\), each of its nine modes per formula unit gains \(\tfrac12kT\ln s\). For P stiffer by 5 %, at 300 K,

\[
\tfrac92(25.852\ \text{meV})\ln1.05=5.68\ \text{meV/f.u.}
\]

This exceeds \(\Delta F_{\rm cl}\) and is nearly sixty times the quantum mass shift. The 5 % is an assumed figure, chosen to show the sensitivity. The same scaling in both polymorphs would cancel, so what matters is the difference between their responses.

The thermal motion of oxygen gives a rough idea of how the mean bond stiffness changes, but this change alone does not give the anharmonic free energy. In the model its classical root-mean-square displacement along one axis at 300 K is 0.0065 nm in both crystals on the \(6^3\) mesh. This is slightly too low, because the mesh samples the long waves near \(q=0\) sparsely: denser meshes extrapolate to about 0.0067 nm, which would raise the 1.8 % below to 1.9 %. For a spring constant varying as \(r^{-6}\), the term linear in displacement averages to zero for symmetric motion. The quadratic term raises the mean stiffness by the fraction

\[
\frac{6\cdot7}{2}\,\frac{\langle u^2\rangle}{r_0^2}=21\left(\frac{0.0065}{0.2208}\right)^2\approx1.8\ \%,
\]

for motion along a bond whose cation is held still. This is a rough figure, since the bond length depends on the relative motion of both atoms. The scaling rule above would turn this into 2.1 meV/f.u., but that is not the anharmonic free energy. For one bond at rest at \(r_0\), with \(u\) the change in its length, integrating the stiffness law twice gives

\[
V=k_0\left(\frac{u^2}{2}-\frac{u^3}{r_0}+\frac{7u^4}{4r_0^2}+\dots\right).
\]

To leading order the quartic term adds \(\tfrac{21}{4}kT\langle u^2\rangle/r_0^2\) to the free energy, and the cubic term, acting in second order, adds \(-\tfrac{15}{2}kT\langle u^2\rangle/r_0^2\). The sum is \(-\tfrac94kT\langle u^2\rangle/r_0^2\), or about \(-0.05\) meV for this bond at 300 K. A stiffer average spring can thus go with a lower free energy. The anharmonic part of \(\Delta F\) for the crystals is not computed here. In classical statistics it would not depend on cation mass.

Films of hafnia and zirconia do differ in the phases they favour. Within classical statistics the mass alone cannot produce an equilibrium preference of this kind, and in this model its quantum contribution at 300 K is 0.1 meV/f.u. Changed static energies and force constants, strain, surfaces, defects and growth kinetics are among the candidates that remain. The argument concerns equilibrium only: frequencies do depend on mass, and so may the rates at which one phase turns into another.

## What to do in a calculation

- For a change of mass alone, reuse \(\Delta F_{\rm cl}\). If quantum corrections matter, rebuild \(D\) from the stored \(\Phi\) with the new masses and use the full quantum sum; no new force calculation is needed.
- For a real chemical substitution, recompute the relaxed structures, static energies and force constants of both polymorphs. A 5 % error in the force constants of one polymorph can outweigh the vibrational difference sought.
- Use the mass swap as a check on the summation. If the classical difference moves, look for unequal supercells with dropped translations, unequal compositions, or discarded unstable modes.
- Do not repair an unstable polymorph by omitting its imaginary frequencies. Its harmonic classical free energy does not exist, and the omitted modes take their mass factors with them. Such a phase needs an anharmonic treatment.

The numerical output below lists the values for both crystals.

## Computed values

```
masses Hf, Zr, O: 178.49, 91.224, 15.999 u
cell edge: 0.51 nm; undisplaced M-O bond: 0.2208 nm
oxygen shift tet, pol: 0.025, 0.050 nm
springs M-O, O-O at reference length: 100, 10 N/m
transverse fraction: 0.10; stiffness power: 6
formula units per cell tet, pol: 2, 4
temperature: 300 K; kT = 25.8520 meV; q mesh: 6^3 shifted
tet Hf: lowest, highest frequency on mesh 31.6, 559.2 cm^-1
tet Zr: lowest, highest frequency on mesh 41.3, 574.9 cm^-1
pol Hf: lowest, highest frequency on mesh 24.1, 658.9 cm^-1
pol Zr: lowest, highest frequency on mesh 31.6, 675.3 cm^-1
tet Hf: classical F = 74.66718 meV/f.u.
tet Zr: classical F = 100.69554 meV/f.u.
pol Hf: classical F = 77.04354 meV/f.u.
pol Zr: classical F = 103.07190 meV/f.u.
own shift Hf->Zr tet, pol: 26.02836, 26.02836 meV/f.u.; formula 26.02836
classical dF Hf, Zr: 2.376361, 2.376361 meV/f.u.
classical dF, half replaced: 2.376361 meV/f.u.
dF from mass-free determinants: 2.376361 meV/f.u.
dF on 4^3 and 6^3 meshes: 2.2162, 2.3764 meV/f.u.
tet Zr/Hf frequency ratios: min 1.0003, max 1.3870, geometric mean 1.118366
tet ratio of arithmetic mean frequencies: 1.058857
pol Zr/Hf frequency ratios: min 1.0007, max 1.3773, geometric mean 1.118366
pol ratio of arithmetic mean frequencies: 1.059002
upper bound on a frequency ratio: 1.3988
mean atomic mass Hf, Zr: 70.163, 41.074 u
false zone-centre shift of dF: 5.1908 meV/f.u.; formula 5.1908
same with centre-of-mass term: 0.0000 meV/f.u.
cation force-constant trace tet, pol: 1020.34, 1073.20 N/m
100 K quantum mass shift of dF: 0.16833 meV/f.u.; leading term 0.35741
300 K quantum mass shift of dF: 0.09832 meV/f.u.; leading term 0.11914
800 K quantum mass shift of dF: 0.04327 meV/f.u.; leading term 0.04468
zero-point mass shift of dF: 0.20997 meV/f.u.
quantum dF at 300 K, Hf: 3.79532 meV/f.u.
quantum dF at 300 K, Zr: 3.89364 meV/f.u.
dF change, polar springs 5 % stiffer: 5.6760 meV/f.u.
tet classical rms O displacement per axis, 300 K: 0.00651 nm
tet rough anharmonic stiffness change 1.8 %, energy 2.1 meV/f.u.
pol classical rms O displacement per axis, 300 K: 0.00654 nm
pol rough anharmonic stiffness change 1.8 %, energy 2.1 meV/f.u.
wells: configuration-integral difference 0.315997 kT
wells: quantum difference, mass 200: 0.318086 kT
wells: quantum difference, mass 400: 0.317043 kT
```
